# Why compensation charge in the PAW exchange-correlation argument roughens GGA potentials: a program that tests the result

```python
# PAW exchange-correlation: Kresse form uses nt+nhat as argument, Bloechl form nt only.
# nt = smooth pseudo density, nhat = q g(r), g = 0 beyond rc, f(n,sigma), sigma=|grad n|^2.
# Under test ([X] = outside - inside at rc, C = 2 f_sigma + 4 sigma f_sigmasigma):
#   sinc^2 GGA step J = C q pi/rc^5; Bessel GGA kink K = -C q pi^3/rc^6;
#   sinc^2 LDA curvature jump M = f_nn q pi/rc^5 (this one inside - outside); Fourier tails G^-2, G^-3, G^-4; FFT errors;
#   low-density growth of C; spike for negative q; E_K - E_B = int dv*delta to first order in delta.
# Atomic units inside, eV and angstrom in the output.
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.special import spherical_jn as jn
from scipy.optimize import brentq
from pyscf.dft import libxc
A0 = pc['Bohr radius'][0]*1e10; HA = pc['Hartree energy in eV'][0]; pi = np.pi
PBE, PBEX, LDA = 'GGA_X_PBE,GGA_C_PBE', 'GGA_X_PBE,', 'LDA_X,LDA_C_PW'
rc, a, nb, q, L = 1/A0, 1/A0, 0.02*A0**3, 0.2, 6/A0
g0 = (pi*a*a)**-1.5
def out(label, *vals): print(label, ' '.join('%.5g' % v for v in vals))
def close(x, y, tol): assert abs(x-y) <= tol*abs(y), (x, y)

# symbolic properties of the shape functions (rc = 1)
x = sp.symbols('x', positive=True); P = sp.pi
gs = P/2*(sp.sin(P*x)/(P*x))**2
gb = P/3*(sp.sin(P*x)/(P*x)+sp.sin(2*P*x)/(2*P*x))
for g, want in ((gs, [0, 0, P]), (gb, [0, 0, 0, -P**3])):
    assert sp.simplify(sp.integrate(sp.expand(4*P*x**2*g), (x, 0, 1))-1) == 0
    for k, w in enumerate(want):
        assert sp.simplify(sp.diff(g, x, k).subs(x, 1)-w) == 0

def j012(k, r):
    z = np.maximum(k*r, 1e-12); j0, j1 = jn(0, z), jn(1, z)
    return np.array([j0, -k*j1, k*k*(-j0+2*j1/z)])
def shape(r, kind):
    if kind == 'sinc':
        j, d, dd = j012(pi/rc, r)
        g = pi/(2*rc**3)*np.array([j*j, 2*j*d, 2*(d*d+j*dd)])
    else:
        g = pi/(3*rc**3)*(j012(pi/rc, r)+j012(2*pi/rc, r))
    return g*(r < rc)
def dens(r, qq, kind, back=nb):
    r = np.atleast_1d(r); e = g0*np.exp(-r*r/a**2)
    return np.array([back+e, -2*r/a**2*e, (4*r*r/a**4-2/a**2)*e])+qq*shape(r, kind)
def xc(code, n, dn, deriv):
    if code == LDA: rho = n
    else: rho = np.zeros((4, n.size)); rho[0] = n; rho[3] = dn
    return libxc.eval_xc(code, rho, spin=0, deriv=deriv)
def stiff(code, n, dn):
    _, v, f, _ = xc(code, n, dn, 2); return 2*v[1]+4*dn*dn*f[2]
def vformula(code, r, d):
    n, n1, n2 = d; _, v, f, _ = xc(code, n, n1, 2)
    if code == LDA: return v[0]
    return v[0]-(2*v[1]+4*n1*n1*f[2])*n2-4*v[1]*n1/r-2*n1*n1*f[1]
def vdiff(code, r, qq, kind, back=nb, h=2e-4):  # divergence by finite differences
    def flux(s):
        d = dens(s, qq, kind, back); v = xc(code, d[0], d[1], 1)[1]
        return 2*v[1]*d[1], v[0]
    w, fn = flux(r)
    return fn-(flux(r+h)[0]-flux(r-h)[0])/(2*h)-2*w/r, fn
def jumps(fun, d=2e-3):  # one-sided extrapolation of value and slope to rc
    u = np.arange(1., 6.)
    p, m = np.polyfit(u, fun(rc+d*u), 4), np.polyfit(u, fun(rc-d*u), 4)
    return p[-1]-m[-1], (p[-2]+m[-2])/d
def panels(b, n):
    t, w = np.polynomial.legendre.leggauss(10); h = b/n
    return (h*(np.arange(n)[:, None]+(t+1)/2)).ravel(), np.tile(w*h/2, n)
r, w = panels(rc, 200); dV = 4*pi*r*r*w
esph = lambda code, n, n1: np.sum(dV*n*xc(code, n, n1, 1)[0])

out('rc, a, L (A); background (A^-3); q (e):', rc*A0, a*A0, L*A0, nb/A0**3, q)
# potential formula as functional derivative
d = dens(r, q, 'sinc'); t = shape(r, 'bessel'); lam = 1e-4
close((esph(PBE, d[0]+lam*t[0], d[1]+lam*t[1])-esph(PBE, d[0]-lam*t[0], d[1]-lam*t[1]))/(2*lam),
      np.sum(dV*t[0]*vformula(PBE, r, d)), 1e-6)
# step, kink
dc = dens(rc, 0., 'sinc'); n, n1 = dc[0], dc[1]
s = abs(n1[0])/(2*(3*pi**2)**(1/3)*n[0]**(4/3))
C = stiff(PBE, n, n1)[0]; fs = xc(PBE, n, n1, 1)[1][1][0]; fnn = xc(LDA, n, n1, 2)[2][0][0]
J, K, M = C*q*pi/rc**5, -C*q*pi**3/rc**6, fnn*q*pi/rc**5
Jn = jumps(lambda y: vdiff(PBE, y, q, 'sinc')[0])[0]; close(Jn, J, 1e-4)
jb, Kn = jumps(lambda y: vdiff(PBE, y, q, 'bessel')[0])
assert abs(jb) < 1e-5*abs(J); close(Kn, K, 1e-3)
jl = jumps(lambda y: vformula(LDA, y, dens(y, q, 'sinc')))
assert abs(jl[0]) < 1e-8 and abs(jl[1]) < 1e-6
def edens(y):
    z = dens(y, q, 'sinc'); return z[0]*xc(PBE, z[0], z[1], 1)[0]
ek = -2*fs*n1[0]*q*pi/rc**5; close(jumps(edens)[1], ek, 1e-3)
out('at rc: n (A^-3), dn/dr (A^-4), s:', n[0]/A0**3, n1[0]/A0**4, s)
out('f_sigma, C PBE (eV A^5); f_nn LDA (eV A^3):', fs*HA*A0**5, C*HA*A0**5, fnn*HA*A0**3)
out("q g''(rc-) sinc2 (A^-5), q g'''(rc-) Bessel (A^-6):", q*pi/(rc*A0)**5, -q*pi**3/(rc*A0)**6)
out('step J formula, numeric (eV):', J*HA, Jn*HA); out('step J (hartree):', J)
out('kink K formula, numeric (eV/A):', K*HA/A0, Kn*HA/A0)
out('LDA curvature M (eV/A^2); energy kink (eV/A^4):', M*HA/A0**2, ek*HA/A0**4)
# Fourier tails and truncation norms
base = dens(r, 0., 'sinc'); dv = {}
for name, code, kind, A, p in (('PBE sinc2', PBE, 'sinc', J, 2), ('PBE Bessel', PBE, 'bessel', -K, 3),
                               ('LDA sinc2', LDA, 'sinc', M, 4)):
    dv[name] = vformula(code, r, dens(r, q, kind))-vformula(code, r, base)
    ft = lambda G: np.sinc(np.outer(G, r)/pi) @ (dV*dv[name])
    G = (100+0.5*(p == 3))*pi/rc
    close(ft([G])[0], 4*pi*rc*A/G**p, 0.02)
    res = []
    for m in (10, 40):
        Gq, wq = panels(m*pi/rc, 2*m)
        res.append(np.sqrt(np.sum(dV*dv[name]**2)-np.sum(wq*Gq**2*ft(Gq)**2)/(2*pi**2)))
    law = [2*rc*abs(A)/np.sqrt((2*p-3)*(m*pi/rc)**(2*p-3)) for m in (10, 40)]
    close(res[1], law[1], 0.03)
    out(name+' FT at G(1/A), numeric, law (eV A^3):', G/A0, ft([G])[0]*HA*A0**3, 4*pi*rc*A/G**p*HA*A0**3)
    out(name+' cut norm num,law,num,law (eV A^1.5):', *[y*HA*A0**1.5 for y in (res[0], law[0], res[1], law[1])])
out('the two cuts Gc (1/A):', 10*pi/rc/A0, 40*pi/rc/A0)
# FFT calculation with gradient and divergence in reciprocal space;
# the radial reference for v omits the periodic images, which matters only for the smallest Bloechl error
def grid(N, tau, qq, kind):
    h = L/N; c = [np.arange(N)*h-L/2-u*h for u in tau]
    e = [sum(np.exp(-(y+i*L)**2/a**2) for i in (-1, 0, 1)) for y in c]
    R = np.sqrt(c[0][:, None, None]**2+c[1][None, :, None]**2+c[2][None, None, :]**2)
    rho = nb+g0*e[0][:, None, None]*e[1][None, :, None]*e[2][None, None, :]
    ins = R < rc; rho[ins] += qq*shape(R[ins], kind)[0]
    k = 2*pi*np.fft.fftfreq(N, h); kk = (k[:, None, None], k[None, :, None], k[None, None, :])
    F = np.fft.fftn(rho); gr = [np.fft.ifftn(1j*y*F).real for y in kk]
    ex, vv = libxc.eval_xc(PBE, np.array([y.ravel() for y in [rho]+gr]), spin=0, deriv=1)[:2]
    vs = vv[1].reshape(rho.shape)
    v = vv[0].reshape(rho.shape)-np.fft.ifftn(sum(1j*y*np.fft.fftn(2*vs*z) for y, z in zip(kk, gr))).real
    m = R < 1.5/A0
    return h**3*np.sum(ex*rho.ravel()), np.max(abs(v[m]-vformula(PBE, R[m], dens(R[m], qq, kind))))
def phi(kind, e0=0., e1=0.):
    z = dens(r, q, kind); return esph(PBE, z[0]+e0, z[1]+e1)-esph(PBE, base[0]+e0, base[1]+e1)
out('radial Phi sinc2, Bessel (eV):', phi('sinc')*HA, phi('bessel')*HA)
cases = ((0., 'sinc'), (q, 'bessel'), (q, 'sinc')); err = {}
for N in (33, 49, 65):
    z = [grid(N, (0.13, 0.29, 0.41), *c) for c in cases]; err[N] = [y[1] for y in z]
    rs, rb = z[2][0]-z[0][0]-phi('sinc'), z[1][0]-z[0][0]-phi('bessel')
    assert abs(rs) < 1e-3*abs(phi('sinc')) and abs(rb) < 1e-3*abs(phi('bessel'))
    assert err[N][2] > 0.1*abs(J)
    out('N, h (A), Gmax (1/A):', N, 6/N, pi*N/6)
    out('  max v error Bloechl, Bessel, sinc2 (eV):', *[y*HA for y in err[N]])
    out('  E_K-E_B from grid: Bessel, sinc2 (eV):', rb*HA, rs*HA)
assert err[65][0] < 1e-3*abs(J) and err[65][2] > 0.5*err[33][2] and err[65][1] < 0.8*err[33][1]
egg = [np.ptp([grid(33, (u, u, u), *c)[0] for u in (0.05, 0.3, 0.55, 0.8)]) for c in cases]
assert egg[2] > 10*egg[0]
out('egg-box N=33 Bloechl, Bessel, sinc2 (eV):', *[y*HA for y in egg])
# size of C
mu, kap, Ax = 0.06672455060314922*pi**2/3, 0.804, -0.75*(3/pi)**(1/3)
den = 4*(3*pi**2)**(2/3); yv = mu*s*s/kap
for fac in (1., 0.1):
    cx = stiff(PBEX, n*fac, n1*fac**(4/3))[0]
    close(cx, Ax*(n[0]*fac)**(-4/3)*2*mu*(1-3*yv)/(1+yv)**3/den, 1e-8)
    out('same s: n (A^-3), C_x, C_PBE (eV A^5):', n[0]*fac/A0**3, cx*HA*A0**5,
        stiff(PBE, n*fac, n1*fac**(4/3))[0]*HA*A0**5)
ratio = stiff(PBE, n, n1*1e-3/s)[0]/stiff(PBEX, n, n1*1e-3/s)[0]; assert abs(ratio) < 1e-4
out('C_PBE/C_x at s=0.001:', ratio)
# negative q
rr = np.geomspace(1e-6, rc, 3000); qc = {}
for kind, gz in (('sinc', pi/2), ('bessel', 2*pi/3)):
    qc[kind] = -(nb+g0)*rc**3/gz
    close(brentq(lambda u: dens(rr, u, kind)[0].min(), -1, 0, xtol=1e-14), qc[kind], 1e-8)
out('nt(0) (A^-3); q_c sinc2, Bessel (e):', (nb+g0)/A0**3, qc['sinc'], qc['bessel'])
rr = np.geomspace(1e-5, 0.5, 3000); last = 0.
for fr in (0.5, 0.9, 0.99):
    qq = fr*qc['sinc']; eps = (1-fr)*(nb+g0); curv = -2*g0/a**2-qq*pi**3/(3*rc**5)
    v, fn = vdiff(PBEX, np.array([1e-5]), qq, 'sinc', h=2e-6)
    law = -6*Ax*mu*eps**(-4/3)/den*curv; close(v[0]-fn[0], law, 1e-3)
    z = dens(rr, qq, 'sinc'); sp_ = abs(vformula(PBE, rr, z)-xc(PBE, z[0], z[1], 1)[1][0])
    assert sp_.max() > last; last = sp_.max()
    out('q/q_c, n(0) A^-3, x spike eV, largest PBE |v-f_n| within half a bohr of the origin eV, at r A:', fr, eps/A0**3, law*HA, last*HA, rr[sp_.argmax()]*A0)
# residual step after unscreening at the reference density
nb2 = 0.03*A0**3; d2 = dens(rc, 0., 'sinc', nb2); J2 = stiff(PBE, d2[0], d2[1])[0]*q*pi/rc**5
close(jumps(lambda y: vdiff(PBE, y, q, 'sinc', nb2)[0]-vdiff(PBE, y, q, 'sinc')[0])[0], J2-J, 1e-3)
out('background (A^-3), J, J-J_ref (eV):', nb2/A0**3, J2*HA, (J2-J)*HA)
# incomplete partial waves; the test function does not vanish at rc
t0 = np.exp(-r*r/rc**2); t1 = -2*r/rc**2*t0; lam = 1e-6; dl = 0.005*A0**3
out('uniform delta (A^-3), its charge (e):', dl/A0**3, dl*4*pi*rc**3/3)
for kind, name in (('sinc', 'PBE sinc2'), ('bessel', 'PBE Bessel')):
    close((phi(kind, lam*t0, lam*t1)-phi(kind, -lam*t0, -lam*t1))/(2*lam), np.sum(dV*t0*dv[name]), 1e-5)
    ex_, lin = phi(kind, dl)-phi(kind), dl*np.sum(dV*dv[name]); close(ex_, lin, 0.1)
    out(name+' E_K-E_B exact, first order (eV):', ex_*HA, lin*HA)
print('all good')
```

Running it gives:

```
rc, a, L (A); background (A^-3); q (e): 1 1 6 0.02 0.2
at rc: n (A^-3), dn/dr (A^-4), s: 0.086066 -0.13213 0.56199
f_sigma, C PBE (eV A^5); f_nn LDA (eV A^3): -0.25979 -1.2761 -26.405
q g''(rc-) sinc2 (A^-5), q g'''(rc-) Bessel (A^-6): 0.62832 -6.2013
step J formula, numeric (eV): -0.80178 -0.80178
step J (hartree): -0.029465
kink K formula, numeric (eV/A): 7.9133 7.9133
LDA curvature M (eV/A^2); energy kink (eV/A^4): -16.59 -0.043137
PBE sinc2 FT at G(1/A), numeric, law (eV A^3): 314.16 -0.00010219 -0.00010209
PBE sinc2 cut norm num,law,num,law (eV A^1.5): 0.29994 0.2861 0.14337 0.14305
PBE Bessel FT at G(1/A), numeric, law (eV A^3): 315.73 -3.1561e-06 -3.1595e-06
PBE Bessel cut norm num,law,num,law (eV A^1.5): 0.045131 0.051892 0.0064713 0.0064865
LDA sinc2 FT at G(1/A), numeric, law (eV A^3): 314.16 -2.1413e-08 -2.1403e-08
LDA sinc2 cut norm num,law,num,law (eV A^1.5): 0.0027867 0.0026824 8.4016e-05 8.3826e-05
the two cuts Gc (1/A): 31.416 125.66
radial Phi sinc2, Bessel (eV): -2.0422 -2.115
N, h (A), Gmax (1/A): 33 0.18182 17.279
  max v error Bloechl, Bessel, sinc2 (eV): 0.00066253 0.13921 0.49061
  E_K-E_B from grid: Bessel, sinc2 (eV): 5.7752e-07 7.1675e-05
N, h (A), Gmax (1/A): 49 0.12245 25.656
  max v error Bloechl, Bessel, sinc2 (eV): 7.9647e-06 0.064695 0.43936
  E_K-E_B from grid: Bessel, sinc2 (eV): -1.4825e-06 -7.7315e-07
N, h (A), Gmax (1/A): 65 0.092308 34.034
  max v error Bloechl, Bessel, sinc2 (eV): 1.4708e-07 0.050398 0.44169
  E_K-E_B from grid: Bessel, sinc2 (eV): 3.9181e-07 1.1344e-06
egg-box N=33 Bloechl, Bessel, sinc2 (eV): 5.286e-11 2.5797e-05 0.0005167
same s: n (A^-3), C_x, C_PBE (eV A^5): 0.086066 -1.8564 -1.2761
same s: n (A^-3), C_x, C_PBE (eV A^5): 0.0086066 -39.995 -9.7118
C_PBE/C_x at s=0.001: 2.0168e-06
nt(0) (A^-3); q_c sinc2, Bessel (e): 0.19959 -0.12706 -0.095296
q/q_c, n(0) A^-3, x spike eV, largest PBE |v-f_n| within half a bohr of the origin eV, at r A: 0.5 0.099794 2.3511 0.039724 0.18247
q/q_c, n(0) A^-3, x spike eV, largest PBE |v-f_n| within half a bohr of the origin eV, at r A: 0.9 0.019959 55.602 13.331 0.044359
q/q_c, n(0) A^-3, x spike eV, largest PBE |v-f_n| within half a bohr of the origin eV, at r A: 0.99 0.0019959 1370 249.84 0.0022208
background (A^-3), J, J-J_ref (eV): 0.03 -0.60705 0.19474
uniform delta (A^-3), its charge (e): 0.005 0.020944
PBE sinc2 E_K-E_B exact, first order (eV): -0.010196 -0.010122
PBE Bessel E_K-E_B exact, first order (eV): -0.0092766 -0.0092108
all good
```
